# Kondo's Logarithm and the Concentration Law of the Resistance Minimum

The resistivity of a pure metal falls on cooling as lattice vibrations die out, and static impurities leave a constant remainder. When the impurities carry magnetic moments, the resistivity can instead pass through a minimum and rise again. The rise needs a scattering rate that grows as the temperature falls, although the impurity has no internal excitation energy. What supplies the temperature, and how does the minimum move with concentration?

## Setting and result

A crystal of $N$ atoms contains $cN$ impurities of spin $S$. At each one the electrons feel

$$V=\frac1N\sum_{kk'}c^\dagger_{k'}\,\Gamma\,c_k,\qquad \Gamma=U+JX,\qquad X=\mathbf S\cdot\mathbf s,$$

where $\mathbf s=\boldsymbol\sigma/2$, and $\mathbf S$ is in units of $\hbar$. Positive $J$ is antiferromagnetic. Phases due to the impurity's position cancel in its own scattering rate.

The assumptions are:

1. The density of states is $\nu$ per spin and atom, constant for $|\varepsilon|<D$. Energies are measured from the Fermi level, and $kT\ll D$.
2. Impurities scatter independently, and their spins and the electron sea are unpolarised.
3. The exchange rate is kept to order $J^3$, which requires $\nu|J|\ln(D/kT)\ll1$ and, as a separate condition when $S$ is large, $\pi\nu|J|\sqrt{S(S+1)}/2\ll1$. Potential scattering is weak too: $\pi\nu|U|\ll1$.
4. Conduction is that of free electrons with density $n$ and mass $m$. Phonons add $aT^5$ (the Bloch law, well below the Debye temperature), and the contributions add (Matthiessen's rule).

**Theorem.** The exchange resistivity is

$$\rho_{ex}=c\rho_M\left[1+2\nu J\ln\frac{\kappa D}{kT}\right],\qquad \kappa=\frac{e^{1+\gamma}}{2\pi},$$

$$\rho_M=\frac{m}{ne^2}\,\frac{2\pi}{\hbar}\,\nu J^2\Lambda,\qquad \Lambda=\frac{S(S+1)}4,$$

with $\gamma$ Euler's constant. For $J>0$ the total resistivity has one minimum, at

$$T_{min}=\left(\frac{2\nu J\rho_M\,c}{5a}\right)^{1/5}.$$

## The second-order amplitude

**Lemma 1.** $X^2=\Lambda-\tfrac12X$, and $s^as^b[S^a,S^b]=-X$ (repeated indices summed).

*Proof.* Use $s^as^b=\tfrac14\delta_{ab}+\tfrac i2\epsilon_{abc}s^c$ and $[S^a,S^b]=i\epsilon_{abd}S^d$. The symmetric part of $X^2=S^aS^bs^as^b$ is $S(S+1)/4=\Lambda$. In the rest, $\epsilon_{abc}$ selects half the commutator:

$$\tfrac i2\epsilon_{abc}\,\tfrac12\,i\epsilon_{abd}S^ds^c=-\tfrac14(2\delta_{cd})S^ds^c=-\tfrac12X.$$

In the second identity the symmetric part of $s^as^b$ gives zero, leaving $\tfrac i2\epsilon_{abc}s^c\,i\epsilon_{abd}S^d=-X$. ∎

**Lemma 2.** For elastic scattering $k\to k'$ at energy $\varepsilon$, write the amplitude as $t/N$. Then $t_1=\Gamma$ and

$$t_2=\frac1N\sum_q\frac{U^2+2UJX+J^2\Lambda+J^2(f_q-\frac12)X}{\varepsilon-\varepsilon_q},$$

where $f_q$ is the Fermi function.

*Proof.* In second order the system passes through an intermediate state $n$ with weight $1/(E_i-E_n)$. There are two routes through a level $q$.

In the electron route, $k\to q$ happens first and $q\to k'$ second. Level $q$ must be empty, and $E_i-E_n=\varepsilon-\varepsilon_q$. Electron and impurity operators appear in the same order, so the numerator is $\Gamma^2(1-f_q)$.

In the hole route, an electron already in $q$ first goes to $k'$, and the incoming electron then fills the hole. Now $E_i-E_n=\varepsilon_q-\varepsilon$. The fermion operators give

$$c_q^\dagger c_k\,c_{k'}^\dagger c_q=-c_{k'}^\dagger c_k\,c_q^\dagger c_q ,$$

since $c_kc_{k'}^\dagger=-c_{k'}^\dagger c_k$ for $k\neq k'$, and $c_q^\dagger$ passes an even pair without a sign. This minus sign cancels that of the denominator. The electron's spin matrices still multiply as $s^as^b$, following its line from $k$ to $k'$, but the impurity was acted on first by $S^a$ and then by $S^b$. Its factor is therefore $S^bS^a$. As $U$ commutes with everything, the numerator is

$$f_q\left(\Gamma^2-J^2s^as^b[S^a,S^b]\right)=f_q\left(\Gamma^2+J^2X\right).$$

Adding the routes gives $\Gamma^2+f_qJ^2X$. By Lemma 1, $\Gamma^2=U^2+2UJX+J^2\Lambda-\tfrac12J^2X$, which gives the stated form.

Terms in which one factor $V$ acts on the sea without moving an electron do not contribute. For exchange they average to zero in an unpolarised sea. For $U$ they shift all states of given electron number equally. ∎

**Remark: why the spin must be quantum mechanical.** If $\mathbf S$ were a fixed classical vector, the commutator would vanish. The two routes would then combine to $(1-f_q)+f_q=1$: the Pauli principle blocks one route to the extent that it opens the other. For a quantum spin the routes apply different operators to the impurity, so the filling, and with it the temperature, survives.

This was tested by applying second-order perturbation theory to all electron configurations of five levels, at energies $0.3,0.3,-0.7,0.5,1.2$, with $J=0.37$ and $U=0.21$ in the same arbitrary unit. The first two levels are $k$ and $k'$. For $S=\frac12$ and $S=1$ the amplitudes agree with Lemma 2 to rounding error. Filling the level at $0.5$ changes the amplitude matrix for $S=1$ by up to $0.484$; for a classical spin the change is zero to rounding error.

## The scattering rate

**Lemma 3.** The exchange part of the rate, to order $J^3$, is

$$\frac1{\tau(\varepsilon)}=\frac{2\pi}\hbar c\nu J^2\Lambda\,[1+2Jg(\varepsilon)],\qquad g(\varepsilon)=\frac1N\,\mathrm P\sum_q\frac{f_q-\frac12}{\varepsilon-\varepsilon_q},$$

apart from terms odd in $U$ that do not depend on the filling.

*Proof.* The golden rule for $cN$ impurities and $N\nu$ final states per unit energy gives

$$cN\,\frac{2\pi}{\hbar}\,N\nu\,\frac{\langle|t|^2\rangle}{N^2}=\frac{2\pi}\hbar c\nu\langle|t|^2\rangle .$$

The brackets mean a sum over final and an average over initial spins, which is a trace divided by $2(2S+1)$. Since $\mathrm{Tr}\,\mathbf s=0$, $\langle X\rangle=0$, and Lemma 1 then gives $\langle X^2\rangle=\Lambda$. Hence $\langle t_1^2\rangle=U^2+J^2\Lambda$.

The next order is $2\,\mathrm{Re}\langle t_1t_2\rangle$. All operators here are Hermitian and their traces real, so the principal part P of the energy denominator is what enters. The filling-dependent term is

$$2\left\langle(U+JX)J^2X\right\rangle g=2J^3\Lambda g .$$

The other terms are $2U^3+4UJ^2\Lambda+2UJ^2\Lambda=2U^3+6UJ^2\Lambda$, times $\frac1N\mathrm P\sum_q(\varepsilon-\varepsilon_q)^{-1}=\nu\ln\frac{D+\varepsilon}{D-\varepsilon}$. This vanishes at the Fermi level and is odd in $\varepsilon$, so its thermal average is zero. Processes that leave an extra electron–hole pair have an amplitude of order $J^2$ and first enter the rate at order $J^4$. ∎

In the five-level system with $S=1$, filling the level at $0.5$ should change the third-order part of $\langle|t|^2\rangle$, with the factors of $N$ removed, by $2J^3\Lambda/(0.3-0.5)=-0.2533$. The interference term $2\,\mathrm{Re}\langle t_1t_2\rangle$ computed from the many-electron amplitudes gives the same value.

## The logarithm and its constant

**Lemma 4.** Let $\langle g\rangle=\int(-f')\,g\,d\varepsilon$. For $kT\ll D$, $\langle g\rangle=\nu\ln(\kappa D/kT)$.

*Proof.* Since $f-\frac12=-\frac12\tanh(\varepsilon/2kT)$,

$$\frac{g(\varepsilon)}\nu=\mathrm P\int_{-D}^{D}\frac{\frac12\tanh(\varepsilon'/2kT)}{\varepsilon'-\varepsilon}\,d\varepsilon'.$$

Integrate by parts. The derivative of $\frac12\tanh(\varepsilon'/2kT)$ is $-f'(\varepsilon')$, and at the limits the hyperbolic tangent is $\pm1$:

$$\frac{g(\varepsilon)}\nu=\tfrac12\ln(D^2-\varepsilon^2)-\int(-f'(\varepsilon'))\ln|\varepsilon'-\varepsilon|\,d\varepsilon'.$$

Thermal energies are small compared with $D$, so the first term becomes $\ln D$. Averaging over $\varepsilon$ gives

$$\frac{\langle g\rangle}\nu=\ln\frac D{kT}-L,\qquad L=\int_{-\infty}^{\infty}p(z)\ln|z|\,dz,$$

where $p(z)=\int f'(x)f'(x+z)\,dx$ is the distribution of the difference of two thermal energies, now in units of $kT$.

To find $p$, start from the identity

$$f(x)[1-f(x+z)]=\frac{f(x)-f(x+z)}{1-e^{-z}},$$

which follows from $f/(1-f)=e^{-x}$. The integral of the numerator over $x$ is $z$, so

$$\int f(x)[1-f(x+z)]\,dx=\frac z{1-e^{-z}}=z+\frac z{e^z-1}.$$

Differentiate twice in $z$. The left side becomes $-\int f(x)f''(x+z)\,dx$, which is $p(z)$ after integration by parts. Thus $p=b''$ with $b=z/(e^z-1)$ for $z>0$, and $p$ is even.

For $s>1$ two integrations by parts, with vanishing boundary terms, give

$$M(s)=2\int_0^\infty z^sb''\,dz=2s(s-1)\int_0^\infty\frac{z^{s-1}}{e^z-1}\,dz=2(s-1)\,\Gamma(s+1)\,\zeta(s).$$

The integral defining $M$ is analytic for $s>-1$, so this result may be continued to $s=0$. With $\zeta(0)=-\frac12$ one finds $M(0)=1$, as normalisation of $p$ requires. With $\zeta'(0)/\zeta(0)=\ln2\pi$,

$$L=M'(0)=\frac{M'(0)}{M(0)}=-1-\gamma+\ln2\pi .$$

Therefore $\langle g\rangle/\nu=\ln(D/kT)+1+\gamma-\ln2\pi$. ∎

The constant is $\kappa=0.7705$. At $D/kT=500$ the formula gives $5.95395$, and direct quadrature of the principal-value integral gives $5.95394$.

The logarithm comes from intermediate states spread over all energies between $kT$ and $D$, each decade contributing equally. Thermal smearing of the Fermi edge cuts it off from below.

## Proof of the theorem

Scattering by this contact interaction is isotropic, so electrons scattered into a state carry no net current. The occupation factors cancel in the net flow, because $f_k(1-f_{k'})-f_{k'}(1-f_k)=f_k-f_{k'}$. The Boltzmann equation then gives $\rho=m/(ne^2\langle\tau\rangle)$. For exchange scattering alone, let $1/\tau_0$ be the second-order rate. To first order in $Jg$,

$$\tau=\tau_0(1-2Jg),\qquad \frac1{\langle\tau\rangle}=\frac1{\tau_0}(1+2J\langle g\rangle).$$

Lemma 4 gives $\rho_{ex}$. With $U$ present, $1/\langle\tau\rangle$ is still the average rate to this order, so $U$ adds a constant.

Let $B=2\nu J\rho_Mc$. The total resistivity is a constant plus $aT^5-B\ln T$, and

$$T\frac{d\rho}{dT}=5aT^5-B .$$

For $B>0$ this is negative below $T_{min}=(B/5a)^{1/5}$ and positive above it, so this is the one minimum. As $B$ is proportional to $c$, $T_{min}\propto c^{1/5}$. ∎

**Remark: other cases.** For $J<0$ the derivative is positive at every temperature in this model and there is no minimum. The fifth root belongs to the phonon law, not to the Kondo effect: a phonon term $a_nT^n$ gives $na_nT^n=B$ and hence $T_{min}\propto c^{1/n}$.

**Remark: depth.** At the minimum $aT_{min}^5=B/5$. Subtracting the resistivity there from that at a lower temperature gives

$$\rho(T)-\rho(T_{min})=B\left[\ln\frac{T_{min}}T-\frac15+\frac15\left(\frac T{T_{min}}\right)^5\right].$$

At fixed $T/T_{min}$ the rise is proportional to $c$.

## Beyond third order

The logarithm diverges as $T\to0$, so the expansion must fail. The leading logarithms can be summed by removing the band edges in thin strips. For $\varepsilon\approx0$, the upper strip ($f=0$, denominator $-D$) and the lower strip ($f=1$, denominator $+D$) each contribute $\nu J^2|dD|/2D$ to the coefficient of $X$. Thus $dJ=\nu J^2|dD|/D$, or $d(1/J)=-\nu|dD|/D$. Stopping at $kT/\kappa$, a choice that matches the third-order constant, gives

$$J_{eff}=\frac J{1-x},\qquad x=\nu J\ln\frac{\kappa D}{kT}.$$

The bracket $1+2x$ becomes $(1-x)^{-2}$. Since $dx/d\ln T=-\nu J$, the condition for the minimum is

$$T\frac{d\rho_{ph}}{dT}=\frac{B}{(1-x)^3}.$$

Let $p_{ph}$ be the local power of $T$ on the left, equal to 5 for the Bloch law. Taking the logarithmic differential, $p_{ph}\,d\ln T=d\ln c-\frac{3\nu J}{1-x}\,d\ln T$, so

$$\frac{d\ln T_{min}}{d\ln c}=\frac1{p_{ph}+3\nu J/(1-x)} .$$

Higher logarithms multiply $B$ by $(1-x)^{-3}$, which can be large, but alter the exponent only through $\nu J/(1-x)=\nu J_{eff}$, which is small wherever the summation is valid.

## Worked example

Take a model with round parameters in the regime of dilute manganese in copper: one free electron per atom at $8.5\times10^{28}\ \mathrm{m^{-3}}$, $D=5$ eV, $J=0.4$ eV, $S=5/2$. The phonon part follows the Bloch–Grüneisen integral with Debye temperature 340 K and $1700\ \mathrm{n\Omega\,cm}$ at 300 K. Let $c=10^{-3}$ and omit $U$.

The Fermi energy is $7.049$ eV. For free electrons, one per atom, $\nu=3/(4E_F)=0.1064\ \mathrm{eV^{-1}}$, hence $\nu J=0.0426$. With $\Lambda=8.75/4$ the second-order rate is $3.555\times10^{11}\ \mathrm{s^{-1}}$ and $c\rho_M=14.84\ \mathrm{n\Omega\,cm}$. Then

$$B=2(0.04256)(14.84)=1.263\ \mathrm{n\Omega\,cm}.$$

The low-temperature phonon coefficient is $a=2.265\times10^{-7}\ \mathrm{n\Omega\,cm\,K^{-5}}$, so

$$T_{min}=\left(\frac{1.263}{5\times2.265\times10^{-7}}\right)^{1/5}\mathrm K=16.2\ \mathrm K .$$

Minimising the resistivity with the full phonon integral and the energy-dependent lifetime also gives 16.2 K. Cooling from there to 4 K raises the resistivity by

$$1.263\,(1.399-0.200+0.0002)=1.51\ \mathrm{n\Omega\,cm},$$

which is 6% of the $25.1\ \mathrm{n\Omega\,cm}$ at the minimum. This is the third-order value.

For the other concentrations, with all else fixed, the numerical minima are:

| $c$ | $T_{min}$ (K) |
|---|---|
| $10^{-5}$ | 6.45 |
| $10^{-4}$ | 10.2 |
| $10^{-3}$ | 16.2 |
| $10^{-2}$ | 25.8 |

The exponent is $0.200$ over the first two decades and $0.202$ over the last. There the phonon resistivity has begun to leave the fifth-power law: its local power is $4.92$ at 25.8 K.

The expansion parameter is less comfortable. At 16.2 K, $x=0.337$, so the third-order term is 67% of the second-order one. Summing leading logarithms moves the minimum to 20.6 K, 27% higher, and increases the rise from the minimum to 4 K much more, from 1.5 to about $7.2\ \mathrm{n\Omega\,cm}$. The exponent, found by doubling $c$ from $10^{-3}$, becomes $0.193$ with a pure $T^5$ term and $0.195$ with the full phonon integral. The summed values depend on terms beyond the leading logarithms. Replacing $\kappa$ by 0.5 or 1 gives 20.2 or 20.8 K and a rise of 6.5 or $7.6\ \mathrm{n\Omega\,cm}$. The effective scattering strength $\alpha=\pi\nu J_{eff}\sqrt\Lambda$ is about 0.3, and a rough allowance for saturation, $\alpha^2\to\alpha^2/(1+\alpha^2)$, gives 19.9 K and $5.8\ \mathrm{n\Omega\,cm}$. In all these cases the exponent with the full phonon integral stays at $0.195$. In this example the concentration law is thus more reliable than the predicted temperature, and far more reliable than the predicted depth.

**Interaction between impurities.** For two impurities at distance $R$, second-order perturbation theory gives the RKKY energy

$$E=\frac{J^2}{N^2}\,\mathbf S_1\!\cdot\mathbf S_2\sum_{kq}\frac{f_k\cos[(\mathbf k-\mathbf q)\cdot\mathbf R]}{\varepsilon_k-\varepsilon_q}.$$

The spin trace $\frac12$ cancels the two orders of action, and the $f_kf_q$ term vanishes by antisymmetry. The $q$ sum per volume is $-m\cos(kR)/(2\pi\hbar^2R)$, and the angular average over $\mathbf k$ is $\sin(kR)/kR$. Integrating to $k_F$ gives, with $y=2k_FR$,

$$E=-\frac{J^2m}{32\pi^3\hbar^2n^2R^4}(\sin y-y\cos y)\,\mathbf S_1\!\cdot\mathbf S_2 .$$

For large $y$ the envelope is $J^2mk_F/(16\pi^3\hbar^2n^2R^3)$. At the typical spacing, $R^{-3}=4\pi cn/3$, this equals $J^2c/8E_F$. The temperature scale $S(S+1)J^2c/(8E_Fk)$ is $0.29$ K at $c=10^{-3}$ and $2.9$ K at $10^{-2}$, below the minimum in both cases. This holds for the typical spacing. With random placement, roughly 1% of the impurities at $c=10^{-3}$ and 6% at $10^{-2}$ have a neighbour coupled more strongly than $kT_{min}$, and at 4 K the fraction for $c=10^{-3}$ is about 5%.

**The real alloy.** The phonon parameters are close to those of copper, but several results are not typical of the alloy. Manganese in copper has a residual resistivity of very roughly $300\ \mathrm{n\Omega\,cm}$ at $c=10^{-3}$, far above the model's 25. The model omits $U$, and it has a single isotropic channel, whereas manganese scatters electrons mainly through its five d orbitals. The difference cannot be mended by adding a constant to the model. In a single isotropic channel the resistivity at this concentration cannot exceed about $380\ \mathrm{n\Omega\,cm}$, so a value of 300 would need strong potential scattering ($\pi\nu|U|\approx1.9$, far outside assumption 3), which also changes the logarithmic term. The model's relative depth should therefore not be carried over to the alloy. The summed logarithms diverge at $3\times10^{-6}$ K, whereas the Kondo temperature usually assigned to this alloy is roughly $10^{-2}$ K. That scale varies as $e^{-1/\nu J}$, so $J\approx0.61$ eV, about half as large again, would account for the difference. At the third-order minimum, then near 21 K, $x$ would be $0.50$: the third-order term would equal the second-order one, and the expansion would no longer hold. Spin freezing near $c=10^{-2}$ occurs at roughly 10 K, above the RKKY estimate, so independence of the impurities is doubtful at that end of the table. Real alloys also violate Matthiessen's rule. As a gauge, doubling the phonon term at $c=10^{-3}$ lowers the third-order minimum from 16.2 K to 14.1 K. If that excess itself varies with concentration or has another power of $T$, the exponent changes too. The fifth-root law is therefore a guide for dilute, weakly coupled, antiferromagnetic impurities whose minimum lies in the $T^5$ range and well above both the Kondo and the freezing temperature.

## Calculated quantities

```
Fock-space test, largest error of second-order amplitude: 3.3e-16
Amplitude change on filling a level, quantum spin 1: 0.4840
Same change, classical spin: 6.2e-17
Third-order rate change, Fock space: -0.253265
Third-order rate change, formula: -0.253265
Constant kappa: 0.7705
Thermal mean of g/nu at D/kT = 500, quadrature: 5.95394
Thermal mean of g/nu, formula: 5.95395
Input electron density: 8.50e+28 m^-3
Input D: 5.0 eV; J: 0.4 eV; S: 2.5
Input Debye temperature: 340 K
Input phonon resistivity at 300 K: 1700 nOhm cm
Fermi energy: 7.049 eV
nu: 0.1064 per eV, spin and atom
nu*J: 0.04256
Second-order scattering rate at c = 1e-03: 3.555e+11 s^-1
c*rho_M at c = 1e-03: 14.840 nOhm cm
B = 2*nu*J*c*rho_M: 1.2631 nOhm cm
Phonon coefficient a: 2.2647e-07 nOhm cm K^-5
c = 1e-05: T_min formula 6.45 K, numerical 6.45 K
c = 1e-04: T_min formula 10.22 K, numerical 10.22 K
c = 1e-03: T_min formula 16.20 K, numerical 16.20 K
c = 1e-02: T_min formula 25.67 K, numerical 25.81 K
Exponent of T_min from c = 1e-05 to 1e-04: 0.2000
Exponent of T_min from c = 1e-04 to 1e-03: 0.2000
Exponent of T_min from c = 1e-03 to 1e-02: 0.2022
Phonon resistivity at the minimum, c = 1e-03: 0.2528 nOhm cm
B/5: 0.2526 nOhm cm
Total (without U) at the minimum: 25.089 nOhm cm
Rise from minimum to 4 K, numerical: 1.515 nOhm cm
Rise from minimum to 4 K, formula: 1.514 nOhm cm
nu*J*ln(kappa*D/kT) at the minimum: 0.337
Third-order term relative to second order there: 0.674
T_min, leading logarithms summed, full phonon law: 20.56 K
T_min, leading logarithms summed, pure T^5: 20.55 K
Its exponent, pure T^5: numerical 0.19272, formula 0.19272
Its exponent, full phonon law: numerical 0.19514, formula 0.19514
Local power p of T*d(rho_ph)/dT there, full phonon law: 4.936
Temperature where the summed logarithms diverge: 2.8e-06 K
T_min with phonon term doubled: 14.10 K
Local phonon power of T at the c = 1e-02 minimum: 4.919
Typical impurity spacing at c = 1e-03: 1.411 nm
RKKY temperature scale at c = 1e-03: 0.288 K
RKKY temperature scale at c = 1e-02: 2.88 K
```
